# Why a scissor-corrected band gap leaves polymorph energies unchanged: test program

```python
"""
Result under test: a scissor operator Delta*(1-P0), with P0 the converged
occupied projector of an insulator, widens the gap by Delta but leaves the
self-consistent density, total energy and polymorph energy difference alone.
A +U term on one orbital can give the same gap and yet change that difference.

Model: chain, one cation orbital (index 0) and one anion orbital (index 1) per
cell, two electrons per cell. Energies in eV per cell, displacement u in angstrom.
The two polymorphs are represented by fixed geometries, u = 0 and u = U_POLAR,
not by relaxed energy minima.
P = occupied projector per spin at each k; q = electrons on the cation orbital;
m = q/2. Energy: E[P] = 2<Tr hP> + W q^2/2 + U(m - m^2), < > = average over k.
Hoppings are T0*exp(+u/LAM) and T0*exp(-u/LAM).
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import ellipk

SPLIT, T0, LAM, W = 3.2, 2.0, 1.0, 2.0
U_POLAR, ION_DIFF, DELTA = 0.20, 0.28, 1.8
NK = 400
k = 2 * np.pi * np.arange(NK) / NK
ONE = np.eye(2)[None, :, :]


def bare_h(u):
    h = np.zeros((NK, 2, 2), complex)
    h[:, 0, 0] = SPLIT
    h[:, 0, 1] = T0 * np.exp(u / LAM) + T0 * np.exp(-u / LAM) * np.exp(-1j * k)
    h[:, 1, 0] = h[:, 0, 1].conj()
    return h


def mean_trace(a, b):
    return np.einsum('kij,kji->k', a, b).real.mean()


def charge(P):
    return 2 * P[:, 0, 0].real.mean()


def energy(u, P, hub=0.0):
    q = charge(P)
    return 2 * mean_trace(bare_h(u), P) + W * q**2 / 2 + hub * (q/2 - q**2/4)


def hamiltonian(u, P, hub=0.0):
    H = bare_h(u)
    q = charge(P)
    H[:, 0, 0] += W * q + hub * (0.5 - q / 2)
    return H


def lowest(H):
    e, v = np.linalg.eigh(H)
    P = v[:, :, 0][:, :, None] * v[:, :, 0].conj()[:, None, :]
    return e, v, P


def scf(u, fixed=0.0, live=0.0, hub=0.0):
    """Start from a purely ionic density; return levels, vectors, projector."""
    P = np.zeros((NK, 2, 2), complex)
    P[:, 1, 1] = 1.0
    for _ in range(1000):
        H = hamiltonian(u, P, hub) + fixed + live * (ONE - P)
        e, v, new = lowest(H)
        change = np.abs(new - P).max()
        P = new
        if change < 1e-12:
            return e, v, P
    raise RuntimeError("self-consistency not reached")


def gap(e):
    return e[:, 1].min() - e[:, 0].max()


# Both structures with the uncorrected functional
eN, vN, PN = scf(0.0)
eP, vP, PP = scf(U_POLAR)
EN, EP = energy(0.0, PN), energy(U_POLAR, PP)
diff0 = EP - EN + ION_DIFF


# Independent solution of the nonpolar chain by an elliptic integral
def q_elliptic(D):
    r2 = D**2 + 4 * T0**2
    return 1 - 2 / np.pi * ellipk(4 * T0**2 / r2) * D / np.sqrt(r2)


D_ell = brentq(lambda D: 2 * D - SPLIT - W * q_elliptic(D), 0.5, 5.0)
assert abs(2 * D_ell - gap(eN)) < 1e-8
assert abs(q_elliptic(D_ell) - charge(PN)) < 1e-8

# Scissor with fixed own projector: fresh self-consistent runs, several sizes
worst_P = worst_E = worst_gap = 0.0
scissored = {}
for name, u, e0, P0, E0 in (("N", 0.0, eN, PN, EN), ("P", U_POLAR, eP, PP, EP)):
    Q0 = ONE - P0
    for d in (-2.0, DELTA, 20.0):
        e, v, P = scf(u, fixed=d * Q0)
        E = energy(u, P) + 2 * d * mean_trace(Q0, P)
        E_bands = 2 * e[:, 0].mean() - W * charge(P)**2 / 2
        assert abs(E_bands - E0) < 1e-9
        worst_P = max(worst_P, np.abs(P - P0).max())
        worst_E = max(worst_E, abs(E - E0))
        worst_gap = max(worst_gap, abs(gap(e) - gap(e0) - d))
        if d == DELTA:
            scissored[name] = (gap(e), E, charge(P))
    # Projector updated in every cycle
    e, v, P = scf(u, live=DELTA)
    assert np.abs(P - P0).max() < 1e-9
    assert abs(energy(u, P) - E0) < 1e-9
    assert abs(gap(e) - gap(e0) - DELTA) < 1e-9
assert worst_P < 1e-9 and worst_E < 1e-9 and worst_gap < 1e-9
diff_sc = scissored["P"][1] - scissored["N"][1] + ION_DIFF

# Variational bound on random trial states
rng = np.random.default_rng(1)
trial_rise = []
for size in np.linspace(0.02, 1.0, 50):
    x = vN[:, :, 0] + size * (rng.normal(size=(NK, 2)) + 1j * rng.normal(size=(NK, 2)))
    x /= np.linalg.norm(x, axis=1)[:, None]
    Pt = x[:, :, None] * x.conj()[:, None, :]
    plain = energy(0.0, Pt)
    shifted = plain + 2 * DELTA * mean_trace(ONE - PN, Pt)
    assert shifted > plain > EN
    trial_rise.append(shifted - EN)

# Outside the allowed range the filling order breaks
BAD = -5.0
_, _, P_bad = lowest(hamiltonian(0.0, PN) + BAD * (ONE - PN))
inverted = np.mean(np.einsum('kij,kji->k', P_bad, PN).real < 0.5)
assert BAD < -gap(eN) and inverted > 0


# Projector frozen at a reference geometry and carried to another, with its
# matrix elements kept fixed in orbitals that move with the atoms
def frozen_energy(u, Pref):
    Q = ONE - Pref
    _, _, P = scf(u, fixed=DELTA * Q)
    return energy(u, P) + 2 * DELTA * mean_trace(Q, P)


def plain_energy(u):
    return energy(u, scf(u)[2])


carried_error = frozen_energy(U_POLAR, PN) - EP
assert carried_error > 0
step = 0.01
curv_fd = 2 * (frozen_energy(step, PN) - plain_energy(step)) / step**2
dh = np.zeros((NK, 2, 2), complex)
dh[:, 0, 1] = T0 / LAM * (1 - np.exp(-1j * k))
dh[:, 1, 0] = dh[:, 0, 1].conj()
Vcv = np.einsum('ki,kij,kj->k', vN[:, :, 1].conj(), dh, vN[:, :, 0])
gk = eN[:, 1] - eN[:, 0]
curv_sum = 4 * np.mean(np.abs(Vcv)**2 * (1 / gk - 1 / (gk + DELTA)))
assert abs(curv_fd / curv_sum - 1) < 5e-3   # finite-step error, order step^2
s = 1e-3
force_plain = -(plain_energy(U_POLAR + s) - plain_energy(U_POLAR - s)) / (2 * s)
force_frozen = -(frozen_energy(U_POLAR + s, PP)
                 - frozen_energy(U_POLAR - s, PP)) / (2 * s)
assert abs(force_plain - force_frozen) < 1e-4   # third-order remainder

# +U on the cation orbital, tuned to the same nonpolar gap
target = gap(eN) + DELTA
HUB = brentq(lambda x: gap(scf(0.0, hub=x)[0]) - target, 0.0, 12.0)
eNU, _, PNU = scf(0.0, hub=HUB)
ePU, _, PPU = scf(U_POLAR, hub=HUB)
diff_U = energy(U_POLAR, PPU, HUB) - energy(0.0, PNU, HUB) + ION_DIFF


def fractional(P):
    m = charge(P) / 2
    return m - m**2


x, w = np.polynomial.legendre.leggauss(10)
integral = sum(wi * HUB / 2 * (fractional(scf(U_POLAR, hub=HUB * (xi + 1) / 2)[2])
                               - fractional(scf(0.0, hub=HUB * (xi + 1) / 2)[2]))
               for xi, wi in zip(x, w))
assert abs(integral - (diff_U - diff0)) < 1e-7
assert abs(diff_U - diff0) > 1e-3 and abs(diff_sc - diff0) < 1e-9

# Sizes of neglected effects
kB = sc.k / sc.e


def excitation_free_energy(e, d, kT):
    """Rigid mirror-symmetric bands, chemical potential at midgap."""
    g = e[:, 1] - e[:, 0] + d
    return -4 * kT * np.mean(np.log1p(np.exp(-g / (2 * kT))))


def scissor_thermal_shift(kT):
    f = excitation_free_energy
    return (f(eP, DELTA, kT) - f(eP, 0, kT)) - (f(eN, DELTA, kT) - f(eN, 0, kT))


SMEAR, MODE_SHIFT, N_MODES = 0.2, 0.02, 9
FIELD_MV_CM, POL_UC_CM2, VOL_A3 = 2.0, 20.0, 33.0
field_energy = FIELD_MV_CM * 1e8 * POL_UC_CM2 * 1e-2 * VOL_A3 * 1e-30 / sc.e

print(f"Input bare cation-anion splitting: {SPLIT:.2f} eV")
print(f"Input hopping T0: {T0:.2f} eV; decay length: {LAM:.2f} angstrom")
print(f"Input charge stiffness W: {W:.2f} eV")
print(f"Input polar displacement: {U_POLAR:.2f} angstrom")
print(f"Input ionic energy, polar minus nonpolar: {1e3*ION_DIFF:.0f} meV")
print(f"Input scissor Delta: {DELTA:.2f} eV; k points: {NK}")
print(f"Nonpolar: gap {gap(eN):.4f} eV, cation charge {charge(PN):.5f} electrons")
print(f"Polar: gap {gap(eP):.4f} eV, cation charge {charge(PP):.5f} electrons")
print(f"Electronic energy nonpolar: {EN:.6f} eV per cell")
print(f"Electronic energy polar: {EP:.6f} eV per cell")
print(f"Polymorph difference, uncorrected: {1e3*diff0:.3f} meV per cell")
print(f"Elliptic-integral nonpolar gap: {2*D_ell:.4f} eV")
for key, label in (("N", "nonpolar"), ("P", "polar")):
    g_, E_, q_ = scissored[key]
    print(f"Scissored {label}: gap {g_:.4f} eV, energy {E_:.6f} eV, charge {q_:.5f}")
print(f"Polymorph difference, scissored: {1e3*diff_sc:.3f} meV per cell")
print(f"Largest projector change, Delta = -2, 1.8, 20 eV: {worst_P:.1e}")
print(f"Largest energy change, same runs: {worst_E:.1e} eV")
print(f"Smallest scissored energy rise of trial states: {min(trial_rise):.4f} eV")
print(f"Delta = {BAD:.1f} eV: fraction of k with inverted filling {inverted:.3f}")
print(f"U for the same nonpolar gap: {HUB:.4f} eV")
print(f"+U gaps: nonpolar {gap(eNU):.4f} eV, polar {gap(ePU):.4f} eV")
print(f"+U cation charge: nonpolar {charge(PNU):.5f}, polar {charge(PPU):.5f} electrons")
print(f"m-m^2 at U=0: nonpolar {fractional(PN):.5f}, polar {fractional(PP):.5f}")
print(f"m-m^2 at full U: nonpolar {fractional(PNU):.5f}, polar {fractional(PPU):.5f}")
print(f"Polymorph difference, +U: {1e3*diff_U:.3f} meV per cell")
print(f"Change due to +U: {1e3*(diff_U-diff0):.3f} meV per cell")
print(f"Same change by integration over U: {1e3*integral:.3f} meV per cell")
print(f"Error from nonpolar projector used at polar: {1e3*carried_error:.3f} meV")
print(f"Spurious curvature, finite difference: {curv_fd:.4f} eV/angstrom^2")
print(f"Spurious curvature, sum over states: {curv_sum:.4f} eV/angstrom^2")
print(f"Electronic force at polar, plain: {force_plain:.5f} eV/angstrom")
print(f"Electronic force at polar, frozen scissor: {force_frozen:.5f} eV/angstrom")
for T in (300, 900):
    print(f"Scissor shift of difference by excitation, {T} K: "
          f"{1e3*scissor_thermal_shift(kB*T):.1e} meV")
print(f"Free-energy shift with {SMEAR:.1f} eV Fermi-Dirac smearing: "
      f"{1e3*scissor_thermal_shift(SMEAR):.1e} meV")
for T in (300, 900):
    print(f"Classical lattice free-energy change, {N_MODES} modes, {100*MODE_SHIFT:.0f}% assumed shift, {T} K: "
          f"{1e3*N_MODES*kB*T*np.log(1+MODE_SHIFT):.1f} meV")
print(f"Rough field inputs: {FIELD_MV_CM:.0f} MV/cm, {POL_UC_CM2:.0f} uC/cm2, "
      f"{VOL_A3:.0f} angstrom^3 per formula unit")
print(f"Field energy per formula unit: {1e3*field_energy:.1f} meV")
print("success")
```

Running it gives:

```
Input bare cation-anion splitting: 3.20 eV
Input hopping T0: 2.00 eV; decay length: 1.00 angstrom
Input charge stiffness W: 2.00 eV
Input polar displacement: 0.20 angstrom
Input ionic energy, polar minus nonpolar: 280 meV
Input scissor Delta: 1.80 eV; k points: 400
Nonpolar: gap 3.9262 eV, cation charge 0.36309 electrons
Polar: gap 4.2843 eV, cation charge 0.38503 electrons
Electronic energy nonpolar: -2.868865 eV per cell
Electronic energy polar: -3.074392 eV per cell
Polymorph difference, uncorrected: 74.474 meV per cell
Elliptic-integral nonpolar gap: 3.9262 eV
Scissored nonpolar: gap 5.7262 eV, energy -2.868865 eV, charge 0.36309
Scissored polar: gap 6.0843 eV, energy -3.074392 eV, charge 0.38503
Polymorph difference, scissored: 74.474 meV per cell
Largest projector change, Delta = -2, 1.8, 20 eV: 2.0e-13
Largest energy change, same runs: 8.9e-16 eV
Smallest scissored energy rise of trial states: 0.0137 eV
Delta = -5.0 eV: fraction of k with inverted filling 0.253
U for the same nonpolar gap: 5.4047 eV
+U gaps: nonpolar 5.7262 eV, polar 5.9359 eV
+U cation charge: nonpolar 0.25082, polar 0.26929 electrons
m-m^2 at U=0: nonpolar 0.14859, polar 0.15545
m-m^2 at full U: nonpolar 0.10968, polar 0.11652
Polymorph difference, +U: 112.215 meV per cell
Change due to +U: 37.741 meV per cell
Same change by integration over U: 37.741 meV per cell
Error from nonpolar projector used at polar: 31.123 meV
Spurious curvature, finite difference: 1.6570 eV/angstrom^2
Spurious curvature, sum over states: 1.6573 eV/angstrom^2
Electronic force at polar, plain: 2.03606 eV/angstrom
Electronic force at polar, frozen scissor: 2.03606 eV/angstrom
Scissor shift of difference by excitation, 300 K: -4.9e-33 meV
Scissor shift of difference by excitation, 900 K: -2.2e-10 meV
Free-energy shift with 0.2 eV Fermi-Dirac smearing: -3.3e-03 meV
Classical lattice free-energy change, 9 modes, 2% assumed shift, 300 K: 4.6 meV
Classical lattice free-energy change, 9 modes, 2% assumed shift, 900 K: 13.8 meV
Rough field inputs: 2 MV/cm, 20 uC/cm2, 33 angstrom^3 per formula unit
Field energy per formula unit: 8.2 meV
success
```
